# Vacancy Diffusion on a Chain with Two Alternating Site Energies: a numerical check

```python
"""
Result under test: a vacancy on a chain A B A B ... with neighbour spacing a,
leaving A at rate kA per direction and B at rate kB per direction, has
    D = 2 a^2 kA kB / (kA + kB).
Symbols: pA, pB stationary sublattice occupations; WA, WB barriers seen from
A and B (common saddle); nu attempt frequency; kT thermal energy;
Z vacancy charge number; F electric field; q wave number.
Units inside the program: nm, s, eV, V/nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

BOLTZMANN_EV = const.k / const.e
NM2_TO_CM2 = 1e-14


def diffusivity(a, kA, kB):
    return 2 * a**2 * kA * kB / (kA + kB)


def slow_eigenvalue(hops, q):
    """Hops are (from, to, displacement, rate); sublattices A=0, B=1."""
    matrix = np.zeros((2, 2), dtype=complex)
    for start, end, shift, rate in hops:
        matrix[end, start] += rate * np.exp(-1j * q * shift)
        matrix[start, start] -= rate
    values = np.linalg.eigvals(matrix)
    return values[np.argmin(abs(values))]


def chain_hops(kA, kB, bias=0.0, saddle_factor=1.0):
    """Unit spacing; saddle_factor acts on the bond to the right of A."""
    right, left = np.exp(bias), np.exp(-bias)
    return [(0, 1, 1, kA * right * saddle_factor), (0, 1, -1, kA * left),
            (1, 0, 1, kB * right), (1, 0, -1, kB * left * saddle_factor)]


def numerical_diffusivity(hops, q=1e-3):
    return -slow_eigenvalue(hops, q).real / q**2


def close(x, y, tolerance):
    return abs(x - y) <= tolerance * max(abs(x), abs(y))


# Full master equation on a long finite chain: second moment at several times.
kA_test, kB_test = 1.0, 5.0
D_test = diffusivity(1.0, kA_test, kB_test)
pA_test = kB_test / (kA_test + kB_test)
relax_test = 2 * (kA_test + kB_test)
size = 161
generator = np.zeros((size, size))
for site in range(size):
    rate = kA_test if site % 2 == 0 else kB_test
    for neighbour in (site - 1, site + 1):
        if 0 <= neighbour < size:
            generator[neighbour, site] += rate
            generator[site, site] -= rate
positions = np.arange(size)
for time in (0.05, 0.5, 10.0):
    propagator = expm(generator * time)
    moments = []
    for start, PA0 in ((80, 1.0), (81, 0.0)):
        moment = np.sum(propagator[:, start] * (positions - start)**2)
        offset = (2 * (kA_test - kB_test) * (PA0 - pA_test)
                  * (1 - np.exp(-relax_test * time)) / relax_test)
        assert close(moment, 2 * D_test * time + offset, 1e-8)
        moments.append(moment)
    mixed = pA_test * moments[0] + (1 - pA_test) * moments[1]
    assert close(mixed, 2 * D_test * time, 1e-8)

# Membrane: hold the end sites fixed, solve for steady state, apply Fick's law.
last = 12
system = np.eye(last + 1)
source = np.zeros(last + 1)
source[0] = 1.0
for site in range(1, last):
    here, there = ((kA_test, kB_test) if site % 2 == 0
                   else (kB_test, kA_test))
    system[site, site] = -2 * here
    system[site, site - 1] = system[site, site + 1] = there
steady = np.linalg.solve(system, source)
current = kA_test * steady[0] - kB_test * steady[1]
cell_first = (steady[0] / 2 + steady[1] + steady[2] / 2) / 2
cell_last = (steady[-3] / 2 + steady[-2] + steady[-1] / 2) / 2
gradient = (cell_last - cell_first) / (last - 2)
assert close(-current / gradient, D_test, 1e-10)

# Fourier modes: finite-q decay rate and small-q diffusivity.
for kB_try in (0.2, 1.0, 5.0, 300.0):
    hops = chain_hops(1.0, kB_try)
    total = 1.0 + kB_try
    for q in (0.3, 0.9):
        formula = -total + np.sqrt(total**2 - 4 * kB_try * np.sin(q)**2)
        assert close(slow_eigenvalue(hops, q).real, formula, 1e-9)
    assert close(numerical_diffusivity(hops),
                 diffusivity(1.0, 1.0, kB_try), 1e-5)

# Example inputs: rough values for a doubly charged O vacancy in HfO2.
a, WA, WB, nu = 0.25, 0.80, 0.60, 1e13
T, film, Z = 398.15, 3.0, 2
field_MV_cm = 1.0
kT = BOLTZMANN_EV * T


def rates(thermal):
    return nu * np.exp(-WA / thermal), nu * np.exp(-WB / thermal)


kA, kB = rates(kT)
pA, pB = kB / (kA + kB), kA / (kA + kB)
D = diffusivity(a, kA, kB)
relaxation = 2 * (kA + kB)
ratio = kB / kA
assert close(a**2 * kA * numerical_diffusivity(chain_hops(1.0, ratio)),
             D, 1e-5)

# Stationary vector of the hop matrix against Boltzmann weights of energies.
exchange = np.array([[-2.0, 2 * ratio], [2.0, -2 * ratio]])
values, vectors = np.linalg.eig(exchange)
stationary = vectors[:, np.argmin(abs(values))].real
stationary = stationary / stationary.sum()
energies = np.array([0.0, WA - WB])
weights = np.exp(-energies / kT)
assert np.allclose(stationary, weights / weights.sum(), rtol=1e-9)
assert close(stationary[0], pA, 1e-9)

# Activation energy from a finite difference in inverse thermal energy.
beta, step = 1 / kT, 1e-3
log_D = [np.log(diffusivity(a, *rates(1 / (beta + s))))
         for s in (-step, step)]
activation = pA * WA + pB * WB
assert close(-(log_D[1] - log_D[0]) / (2 * step), activation, 1e-7)

# Drift in a field, saddles midway between sites.
field = 0.1 * field_MV_cm
bias = Z * field * a / (2 * kT)
velocity = 2 * D / a * np.sinh(bias)
q_small = 1e-3
mode = slow_eigenvalue(chain_hops(1.0, ratio, bias), q_small)
assert close(-mode.imag / q_small * a * kA, velocity, 1e-5)
linear_velocity = D * Z * field / kT

# Every second saddle raised; direct A-to-A hops of length 2a added.
saddle_shift = 0.10
saddle_ratio = 2 / (1 + np.exp(saddle_shift / kT))
raised = chain_hops(1.0, ratio, 0.0, np.exp(-saddle_shift / kT))
assert close(a**2 * kA * numerical_diffusivity(raised) / D,
             saddle_ratio, 1e-5)
kAA = kA
extra_ratio = 1 + 4 * a**2 * pA * kAA / D
extra = chain_hops(1.0, ratio) + [(0, 0, 2, kAA / kA), (0, 0, -2, kAA / kA)]
assert close(a**2 * kA * numerical_diffusivity(extra) / D, extra_ratio, 1e-5)

# Tunnelling: thermal average of the parabolic-barrier transmission,
# with the barrier frequency set equal to the attempt frequency.
quantum = const.h * nu / const.e / kT


def transmission_weight(x):
    return np.exp(-x) / (1 + np.exp(-2 * np.pi * x / quantum))


tunnel_quadrature = (quad(transmission_weight, -30, 0, epsabs=1e-11)[0]
                     + quad(transmission_weight, 0, 50, epsabs=1e-11)[0])
tunnel = (quantum / 2) / np.sin(quantum / 2)
assert close(tunnel_quadrature, tunnel, 1e-7)

# Other neglected effects, sized with rough inputs.
density, oxygen_density, permittivity = 1e19, 5.5e22, 20.0
separation = density**(-1 / 3) * 1e7
e_squared = const.e / (4 * np.pi * const.epsilon_0) * 1e9
coulomb = Z**2 * e_squared / (permittivity * separation)
neutral_barrier = 2.4
neutral_rate = nu * np.exp(-neutral_barrier / kT)
D_room = diffusivity(a, *rates(BOLTZMANN_EV * 300.0))
offset_A = (kA - kB) * (1 - pA) * 2 / relaxation
offset_B = (kA - kB) * (0 - pA) * 2 / relaxation

print("INPUTS (rough, doubly charged O vacancy in HfO2)")
print(f"site spacing a = {a:.2f} nm")
print(f"barrier from A = {WA:.2f} eV, from B = {WB:.2f} eV")
print(f"site energy difference EB-EA = {WA - WB:.2f} eV")
print(f"attempt frequency = {nu:.1e} 1/s")
print(f"temperature = {T:.2f} K, kT = {kT:.5f} eV")
print(f"film thickness = {film:.1f} nm")
print("RESULTS")
print(f"kA per direction = {kA:.4e} 1/s")
print(f"kB per direction = {kB:.4e} 1/s")
print(f"kB/kA = {ratio:.2f}")
print(f"occupation pA = {pA:.5f}, pB = {pB:.5f}")
print(f"D = {D * NM2_TO_CM2:.4e} cm2/s = {D:.3f} nm2/s")
print(f"D/(a^2 kA) = {D / (a**2 * kA):.5f}")
print(f"a^2(kA+kB)/2 divided by D = {a**2 * (kA + kB) / 2 / D:.2f}")
print(f"activation energy of D = {activation:.5f} eV")
print(f"sublattice relaxation time = {1 / relaxation:.3e} s")
print(f"late offset of <x^2>, start at A = {offset_A:.5f} a^2")
print(f"late offset of <x^2>, start at B = {offset_B:.5f} a^2")
print(f"time film^2/(2D) = {film**2 / (2 * D):.4e} s")
print("NEGLECTED EFFECTS")
print(f"field = {field_MV_cm:.1f} MV/cm, charge number Z = {Z}")
print(f"energy drop per spacing = {Z * field * a:.4f} eV")
print(f"sinh argument ZeFa/(2kT) = {bias:.4f}")
print(f"drift velocity = {velocity:.3f} nm/s")
print(f"velocity / linear-field value = {velocity / linear_velocity:.4f}")
print(f"drift time across film = {film / velocity:.4e} s")
print(f"saddle shift / barrier error = {saddle_shift:.2f} eV")
print(f"D factor, every second saddle raised = {saddle_ratio:.4f}")
print(f"D factor, all saddles raised = {np.exp(-saddle_shift / kT):.4f}")
print(f"D factor, added A-A hops at rate kA = {extra_ratio:.4f}")
print(f"h nu/kT = {quantum:.4f}, tunnelling factor = {tunnel:.4f}")
print(f"vacancy density = {density:.1e} cm^-3 (rough)")
print(f"oxygen site density = {oxygen_density:.1e} cm^-3 (rough)")
print(f"vacant site fraction = {density / oxygen_density:.2e}")
print(f"relative permittivity = {permittivity:.0f} (rough)")
print(f"mean vacancy separation = {separation:.3f} nm")
print(f"Coulomb energy = {coulomb:.4f} eV = {coulomb / kT:.3f} kT")
print(f"neutral vacancy barrier = {neutral_barrier:.1f} eV (rough)")
print(f"neutral hop rate per direction = {neutral_rate:.2e} 1/s")
print(f"D at 300 K = {D_room * NM2_TO_CM2:.4e} cm2/s")
print(f"D(398.15 K)/D(300 K) = {D / D_room:.1f}")
print("verified")
```

It prints:

```
INPUTS (rough, doubly charged O vacancy in HfO2)
site spacing a = 0.25 nm
barrier from A = 0.80 eV, from B = 0.60 eV
site energy difference EB-EA = 0.20 eV
attempt frequency = 1.0e+13 1/s
temperature = 398.15 K, kT = 0.03431 eV
film thickness = 3.0 nm
RESULTS
kA per direction = 7.4750e+02 1/s
kB per direction = 2.5422e+05 1/s
kB/kA = 340.09
occupation pA = 0.99707, pB = 0.00293
D = 9.3163e-13 cm2/s = 93.163 nm2/s
D/(a^2 kA) = 1.99414
a^2(kA+kB)/2 divided by D = 85.52
activation energy of D = 0.79941 eV
sublattice relaxation time = 1.961e-06 s
late offset of <x^2>, start at A = -0.00291 a^2
late offset of <x^2>, start at B = 0.99122 a^2
time film^2/(2D) = 4.8302e-02 s
NEGLECTED EFFECTS
field = 1.0 MV/cm, charge number Z = 2
energy drop per spacing = 0.0500 eV
sinh argument ZeFa/(2kT) = 0.7287
drift velocity = 592.416 nm/s
velocity / linear-field value = 1.0909
drift time across film = 5.0640e-03 s
saddle shift / barrier error = 0.10 eV
D factor, every second saddle raised = 0.1029
D factor, all saddles raised = 0.0542
D factor, added A-A hops at rate kA = 3.0000
h nu/kT = 1.2054, tunnelling factor = 1.0632
vacancy density = 1.0e+19 cm^-3 (rough)
oxygen site density = 5.5e+22 cm^-3 (rough)
vacant site fraction = 1.82e-04
relative permittivity = 20 (rough)
mean vacancy separation = 4.642 nm
Coulomb energy = 0.0620 eV = 1.808 kT
neutral vacancy barrier = 2.4 eV (rough)
neutral hop rate per direction = 4.18e-18 1/s
D at 300 K = 4.5427e-16 cm2/s
D(398.15 K)/D(300 K) = 2050.8
verified
```
